# Hysteresis from a border trap under triangular gate sweeps

## Question

An n-type monolayer WSe2 channel lies on SiO2 of thickness $t_{ox}$ and permittivity $\varepsilon$. Border traps at depth $x$ in the oxide exchange electrons with the channel. Their mean occupancy $f$ obeys

$$\frac{df}{dt}=c(V)(1-f)-e(V)f .$$

The capture rate $c$ and emission rate $e$ are smooth, positive functions of the instantaneous gate voltage $V$. Write $k=c+e$ and $f_{eq}=c/k$. The gate follows a triangle between $V_L$ and $V_H$ at constant sweep rate $s=|dV/dt|$. In the periodic state, $D(V)=f_d(V)-f_u(V)$ is the occupancy on the downward ramp minus that on the upward ramp.

**Electrostatics.** Let $\eta=E_F-E_C$, $n$ the electron density and $F=qn/\varepsilon$ the oxide field next to the channel. Without trapped charge, $V=\eta/q+Ft_{ox}$, with the zero of $V$ shifted to absorb work functions. Two parabolic subbands, each with density of states $g$, start at $\Delta_1=0$ and $\Delta_2=0.04$ eV above $E_C$:

$$n=gk_BT\sum_i\ln\left[1+e^{(\eta-\Delta_i)/k_BT}\right].$$

**Trap.** The level lies at $\Delta=E_T-E_C=\Delta_0-qFx$. With lattice coordinate $y$, the energy is $\lambda y^2$ for an electron at the band edge and $\Delta+\lambda(y-1)^2$ for a trapped electron. Capture is proportional to $n/N_C$, where $N_C=gk_BT\sum_i e^{-\Delta_i/k_BT}$, with tunnelling prefactor $\nu$.

**Data** (rough typical values): $T=300$ K, $k_BT=25.85$ meV, electron mass $0.4\,m_e$, $t_{ox}=20$ nm, relative permittivity 3.9, $x=1$ nm, $\Delta_0=0.15$ eV, $\lambda=2$ eV, trap density $N_t=10^{11}$ cm$^{-2}$. For $\nu$, take an attempt rate of $10^{13}$ s$^{-1}$, an oxide barrier of 2.7 eV and an oxide mass of $0.4\,m_e$. The sweep runs from $-0.5$ to 5 V and is read at 2 V.

(a) Find the rates, show that $f_{eq}$ rises with $V$, and find the gate shift caused by occupancy $f$.

(b) Show that there is one periodic state, and find how fast it is approached.

(c) Derive a closed equation for $D(V)$ and solve it.

(d) Prove that hysteresis vanishes for very slow and for very fast sweeps, and find the leading term in each limit.

(e) Simulate the example. Find the largest hysteresis at the reading voltage and the sweep rates at which it is 1 mV.

(f) Discuss an unprepared first cycle, and judge the model against a real device.

## Model answers

### (a) Gate-dependent rates

The two lattice energies cross where $\lambda y^2=\Delta+\lambda(y^2-2y+1)$, so $y=(\lambda+\Delta)/2\lambda$. The capture barrier is $\lambda y^2=(\lambda+\Delta)^2/4\lambda$, and

$$c=\nu\frac{n}{N_C}\exp\left[-\frac{(\lambda+\Delta)^2}{4\lambda k_BT}\right].$$

In equilibrium at fixed $V$, detailed balance requires

$$e=c\,e^{(E_T-E_F)/k_BT},\qquad f_{eq}=\frac{1}{1+e^{(E_T-E_F)/k_BT}} .$$

Here $E_T-E_F=\Delta_0-qFx-\eta$. Since $n$ increases with $\eta$, so does $V=\eta/q+Ft_{ox}$; conversely, raising $V$ raises both $\eta$ and $F$. The trap level therefore falls relative to $E_F$, and $f_{eq}'(V)>0$.

For the prefactor, the amplitude decay constant is $\kappa=\sqrt{2m\phi}/\hbar=5.324$ nm$^{-1}$, where $m$ is the oxide mass and $\phi$ the barrier. Hence $\nu=10^{13}e^{-2\kappa x}=2.37\times10^8$ s$^{-1}$.

Each subband holds two valleys with one spin state each, so $g=2m_c/(2\pi\hbar^2)=1.67\times10^{14}$ eV$^{-1}$ cm$^{-2}$, where $m_c=0.4\,m_e$ is the electron mass in the channel. At 3 V, solving $V=\eta/q+Ft_{ox}$ numerically gives $\eta=-0.0056$ eV, so $F=(3+0.0056)/20=0.1503$ V/nm. Then $\Delta=0.15-0.1503=-0.0003$ eV and $E_T-E_F=0.0053$ eV, which gives $f_{eq}=0.45$. The rates there are $c=0.588$ and $e=0.721$ s$^{-1}$. At 2 V they are $c=0.150$ and $e=2.02$ s$^{-1}$.

Trapped electrons form a sheet of charge $-qN_tf$. If the field on the channel side is $F$, Gauss's law gives $F+qN_tf/\varepsilon$ on the gate side. Therefore

$$V=\frac{\eta}{q}+Fx+\left(F+\frac{qN_tf}{\varepsilon}\right)(t_{ox}-x)
=\frac{\eta}{q}+Ft_{ox}+\delta f,$$

$$\delta=\frac{qN_t(t_{ox}-x)}{\varepsilon}=88.2\ \text{mV}.$$

At fixed $n$, trapped electrons shift the transfer curve by $+\delta f$. To first order in $\delta$, the horizontal opening of the loop is $\delta D(V)$. The rates are kept as functions of $V$ alone; part (f) sizes the effect of trapped charge on them.

### (b) The periodic state

The difference $w$ of two solutions obeys $dw/dt=-kw$, because the term $c$ cancels. Over one ramp $dt=dV/s$ in magnitude, so $w$ is multiplied by $e^{-U}$, where

$$U=\frac1s\int_{V_L}^{V_H}k\,dV .$$

A full cycle has two ramps, so it maps the starting occupancy $f_0$ to $af_0+b$, with $a=e^{-2U}<1$. This map has one fixed point,

$$f_*=\frac{b}{1-a}.$$

An empty trap ends the cycle at $b\ge0$ and a full trap at $a+b\le1$, so $0\le f_*\le1$. Every starting state approaches the periodic one by the factor $e^{-2U}$ per cycle.

### (c) Equation for the hysteresis

On the upward ramp $dV/dt=s$, and on the downward ramp $dV/dt=-s$. With primes for $d/dV$,

$$sf_u'=c-kf_u,\qquad sf_d'=-c+kf_d .$$

Let $S=f_u+f_d$. Subtracting and adding give

$$sD'=kS-2c,\qquad sS'=kD .$$

Replace $V$ by $u=(1/s)\int_{V_L}^{V}k\,dV'$, which runs from 0 to $U$. Since $d/dV=(k/s)\,d/du$ and $c/k=f_{eq}$,

$$D_u=S-2f_{eq},\qquad S_u=D .$$

Differentiating the first equation and inserting the second,

$$D_{uu}-D=-2\frac{df_{eq}}{du},\qquad D(0)=D(U)=0 .$$

The boundary values follow because the two ramps meet at both turning points.

The Green function obeys $G_{uu}-G=-\delta(u-u')$ (here a delta function) and vanishes at both ends. It has the form $G=A\sinh u_<\sinh(U-u_>)$, where $u_<$ and $u_>$ are the smaller and larger of $u,u'$. Its slope must jump by $-1$ at $u=u'$:

$$-A[\sinh u'\cosh(U-u')+\cosh u'\sinh(U-u')]=-A\sinh U=-1 .$$

Thus $A=1/\sinh U$. Using $(df_{eq}/du')du'=f_{eq}'(V')dV'$,

$$D(V)=2\int_{V_L}^{V_H}\frac{\sinh u_<\,\sinh(U-u_>)}{\sinh U}\,f_{eq}'(V')\,dV' .$$

All factors are non-negative, so $D\ge0$. More electrons are trapped on the downward ramp, whose transfer curve lies at higher gate voltage: the loop is clockwise.

The source is $f_{eq}'$, not the gate dependence of the rates as such. If $c/e$ is independent of $V$, then $D=0$ at every sweep rate, however strongly $k$ varies.

### (d) The two limits

**Fast sweeps.** For fixed $u'$, $G$ rises up to $u=u'$ and falls afterwards. Its largest value satisfies

$$\frac{\sinh u'\sinh(U-u')}{\sinh U}=\frac{\cosh U-\cosh(2u'-U)}{2\sinh U}\le\frac{\cosh U-1}{2\sinh U}=\frac12\tanh\frac U2 .$$

Therefore

$$0\le D(V)\le\tanh\frac U2\,[f_{eq}(V_H)-f_{eq}(V_L)] .$$

As $s\to\infty$, $U\propto1/s$ tends to zero and so does $D$, at every $V$.

For the leading term, the occupancy changes by only $O(1/s)$ during a ramp, so it stays near a constant $\bar f$. Zero net change over a cycle requires $\int_{V_L}^{V_H}(c-k\bar f)dV=0$, or $\bar f=\int c\,dV/\int k\,dV$. Going from $V$ up to $V_H$ changes $f$ by $(1/s)\int_V^{V_H}(c-k\bar f)dV'$, and returning to $V$ changes it by the same amount. Hence

$$D\simeq\frac Bs,\qquad B(V)=2\int_V^{V_H}(c-k\bar f)\,dV' .$$

**Slow sweeps.** Let $M=\max(f_{eq}'/k)$ over the window. It is finite because $k$ is positive there. Since $df_{eq}/du=sf_{eq}'/k\le sM$,

$$D\le2sM\int_0^U G\,du' .$$

The integral $h(u)=\int_0^UG\,du'$ solves $h_{uu}-h=-1$ with zero end values:

$$h=1-\frac{\cosh(u-U/2)}{\cosh(U/2)}<1 .$$

Thus $D\le2sM$, which vanishes as $s\to0$.

At an interior voltage, $h\to1$ and $G\to\frac12e^{-|u-u'|}$. This kernel has width of order $s/k$ in voltage. Once that width is small compared with the scale on which $f_{eq}'/k$ varies, the source can be taken at $V$:

$$D\simeq As,\qquad A(V)=\frac{2f_{eq}'(V)}{k(V)} .$$

Physically, a slow sweep leaves the trap close to equilibrium on both ramps. A fast sweep leaves it no time to change, and both ramps see the same averaged occupancy. At an interior $V$, the formula in (c) gives $D>0$ for finite $s$. Since $D$ is continuous in $s$ and vanishes in both limits, it has a maximum between them.

### (e) Simulation and numbers

For each $s$, integrate the upward equation from $V_L$, then the downward equation from $V_H$. Doing this once from $f=0$ and once from $f=1$ gives $b$ and $a+b$. The periodic loop is the combination of the two solutions with weights $1-f_*$ and $f_*$. At the 2 V reading:

| $s$ (V/s) | $f_u$ | $f_d$ | $\delta D$ (mV) |
|---:|---:|---:|---:|
| 0.001 | 0.0691 | 0.0692 | 0.013 |
| 0.1 | 0.0627 | 0.0777 | 1.32 |
| 1 | 0.036 | 0.274 | 21.0 |
| 10 | 0.017 | 0.549 | 46.9 |
| 100 | 0.158 | 0.235 | 6.8 |
| 10000 | 0.1947 | 0.1955 | 0.069 |

The slow pair approaches $f_{eq}(2\text{ V})=0.069$. The fast pair approaches $\bar f=0.195$, which is not the equilibrium occupancy at the reading voltage. Vanishing hysteresis therefore does not by itself show that the trap is in equilibrium.

With $f_{eq}'=0.1597$ V$^{-1}$ at 2 V,

$$A=\frac{2(0.1597)}{0.150+2.021}=0.147\ \text{s/V},\qquad B=7.78\ \text{V/s}.$$

These give $D=1.47\times10^{-4}$ at 0.001 V/s and $7.78\times10^{-4}$ at 10000 V/s, in agreement with the simulation. The 1 mV points are estimated to leading order from $\delta As=1$ mV and $\delta B/s=1$ mV:

$$s_{slow}=\frac{1}{88.16\times0.1471}=0.077\ \text{V/s},\qquad
s_{fast}=88.16\times7.775=685\ \text{V/s}.$$

Solving $\delta D=1$ mV with the full periodic solution gives 0.076 and 685 V/s. One cycle lasts $11\text{ V}/s$, so these rates correspond to about 144 s and 16 ms. They apply to the 2 V reading. In the slow limit the largest $D$ anywhere on the loop is $0.8845/0.1471\approx6$ times larger.

Maximizing the formula of part (c) gives 53.9 mV at 5.3 V/s, where $f_u=0.013$ and $f_d=0.625$. A scan of 36 rates from 0.001 to 10000 V/s shows one maximum. The two leading terms cross at $\sqrt{B/A}=7.3$ V/s, a fair estimate of the position. They cannot give the height: at the crossing $As=1.07$, whereas $D$ cannot exceed 1.

A single trap is either empty or full, so $f$ describes an average over traps or cycles. At the peak rate, 20000 independently jumping traps gave $D=0.613\pm0.004$ (one standard error), against 0.612 from the rate equation.

### (f) First cycle and real devices

Suppose the first sweep starts at $V_L$ with occupancy $f_0$. By part (b), its deviation from the periodic state is $(f_0-f_*)e^{-u}$ on the way up and $(f_0-f_*)e^{-(2U-u)}$ on the way down. The first loop is therefore

$$D_1=D+(f_0-f_*)\left[e^{-(2U-u)}-e^{-u}\right].$$

The extra term is at most $|f_0-f_*|(1-e^{-2U})$ in magnitude and vanishes for fast sweeps. For slow sweeps it vanishes at each fixed $V>V_L$, but at $V_L$ itself an unprepared start leaves a gap. Fast loops also drift: the deviation falls by a factor $e$ in $1/(2U)$ cycles. With $\int k\,dV=27.5$ V/s, this takes $5.5/27.5=0.2$ s, whatever the sweep rate.

The example has $n=5.4\times10^{12}$ cm$^{-2}$ and an oxide field of 2.5 MV/cm at the top of the sweep, about a quarter of a rough SiO2 breakdown field of 10 MV/cm. A device with a thicker oxide needs a larger gate voltage for the same field, and at fixed $N_t$ and $x$ its shift $\delta$ is larger. Field emission from the trap towards the gate through an ideal oxide has a rate of about $2\times10^{-18}$ s$^{-1}$ at the channel-side field ($8\times10^{-18}$ s$^{-1}$ at the gate-side field with all traps full), negligible beside the smallest $k$ of 1.3 s$^{-1}$; defect-assisted leakage is not included. The clockwise sense found in part (c) belongs to traps that exchange charge with the channel; mobile ions in the oxide or traps filled from the gate can give the opposite sense, and adsorbates on the channel are also outside the model. The model also takes all traps as identical, whereas traps in a real oxide differ in depth and level. At fixed $f_{eq}(V)$, $D$ depends on the rates only through $k/s$. An extra 0.1 nm of depth multiplies the tunnelling prefactor by 0.345, moving the peak from 5.3 to about 1.8 V/s if the accompanying change in level is ignored; with that change included, the peak is 64 mV at 2.1 V/s. A spread of depths thus widens the range of sweep rates with more than 1 mV of hysteresis, but at fixed total $N_t$ it lowers the peak: uniform depths of $1\pm0.2$ nm give 37 mV and a range of roughly 0.02 to 900 V/s, and $1\pm0.4$ nm give 27 mV and roughly 0.002 to 2000 V/s. Both limits survive for a finite set of traps with positive rates, but the slow one may lie beyond a practical measurement time.

Further effects, each taken alone, are:

- Trap-charge feedback changes the hysteresis at 5.3 V/s from 53.9 to 52.8 mV, read at the density that the trap-free channel has at 2 V. At 1 V/s the change is from 21.0 to 20.2 mV. At 0.076 and 685 V/s the hysteresis falls by 1.5% and 1.2%, so the 1 mV rates move inward by a similar fraction.
- Adding six Q valleys (rough values: mass $0.5\,m_e$, 0.05 eV above $E_C$) gives 45 mV. The peak rate depends on how the rate is normalized: 4.7 V/s if the Q valleys are included in $N_C$, 6.7 V/s if the rate per state is kept fixed.
- Giving each electron its own capture barrier leaves the height at 54 mV but moves the peak to 14 V/s.
- At 350 K the peak is 47 mV at 69 V/s, a 13-fold faster rate. A barrier $\lambda/4=0.5$ eV alone would give $\exp[(0.5/0.02585)(1-300/350)]\approx16$, so thermal activation gives the rough size of this shift.
- The barrier formula of part (a) treats the lattice classically, whereas oxide vibration quanta are comparable to or larger than $k_BT$. A single quantum mode with the same $\lambda$, normalized to the classical rate for a small quantum, keeps the height at 54 mV but moves the peak to 9, 40 or 570 V/s for a quantum of 30, 60 or 100 meV. The speed-up at 350 K then drops from 13 to about 6.5 (60 meV) or 3 (100 meV).
- Barrier tilt, left out of the rates, would raise them by about 28% at the top of the sweep.
- The van der Waals gap and the thickness of the monolayer are left out. Extra equivalent oxide between the electrons and the oxide surface would make the trap level fall faster with the field, and so change the peak through the electrostatics alone. Tunnelling through a 0.2 nm vacuum gap with a rough barrier of 3.6 eV would lower the rates about fiftyfold.

A change that scales both rates by a constant factor moves the peak rate and leaves the height alone. The peak height depends in part on where $f_{eq}$ rises relative to the reading voltage: it is 71, 20 and 4 mV for $\Delta_0=0.10$, 0.20 and 0.25 eV, and 34 or 65 mV when read at 1 or 3 V. It also depends on the sweep window and on the shape of $k(V)$: it is 21, 32 and 69 mV for $V_H=3.5$, 4 and 6 V, 44 mV for $V_L=1$ V, and 41 mV for the same $f_{eq}$ with a constant $k$. The value of 54 mV therefore belongs to this parameter set only. The peak rate depends strongly on $\lambda$, which leaves $f_{eq}$ unchanged. The capture barrier is close to $\lambda/4+\Delta/2$, so raising $\lambda$ from 2 to 2.3 eV slows both rates, and with them the peak rate, by a factor of about $\exp(0.075/0.02585)\approx18$. The numerical output lists the remaining values.

## Calculated quantities

```
Temperature 300 K; kT 25.85 meV
WSe2 electron mass 0.4 m_e; spin splitting 0.04 eV
Oxide thickness 20 nm; relative permittivity 3.9
Trap depth 1.0 nm; level above E_C at zero field 0.15 eV
Relaxation energy 2.0 eV; oxide barrier 2.7 eV
Oxide tunnelling mass 0.4 m_e; attempt rate 1e+13 1/s
Trap density 1.0e+11 cm^-2
Gate window -0.5 to 5.0 V; reading at 2.0 V
Density of states per subband 1.671e+14 1/(eV cm^2)
Decay constant 5.324 1/nm; prefactor nu 2.374e+08 1/s
Shift per unit occupancy delta 88.16 mV
Gate V | E_F-E_C eV | c 1/s | e 1/s | f_eq
 -0.5 |  -0.5000 | 1.858e-10 | 1.544e+01 | 1.204e-11
  1.0 |  -0.0376 | 2.889e-02 | 5.494e+00 | 5.230e-03
  2.0 |  -0.0181 | 1.502e-01 | 2.021e+00 | 6.917e-02
  3.0 |  -0.0056 | 5.880e-01 | 7.212e-01 | 4.491e-01
  5.0 |   0.0120 | 6.327e+00 | 8.499e-02 | 9.867e-01
Half filling in equilibrium at 3.088 V
Smallest and largest k 1.309, 15.437 1/s
Integral of k over window 27.523 V/s
Slope of f_eq at reading 0.1597 1/V
Slow coefficient D/s 0.1471 s/V
Fast coefficient D*s 7.7751 V/s; frozen occupancy 0.1951
Slow bound coefficient 0.8845 s/V; f_eq span 0.9867
Rate V/s | f_up | f_down | D at reading | delta*D mV | max D
   0.001 | 0.06910 | 0.06924 | 1.471e-04 | 0.0130 | 8.845e-04
   0.010 | 0.06844 | 0.06992 | 1.472e-03 | 0.1297 | 8.843e-03
   0.100 | 0.06266 | 0.07768 | 1.502e-02 | 1.3237 | 8.661e-02
   1.000 | 0.03580 | 0.27376 | 2.380e-01 | 20.9773 | 5.103e-01
  10.000 | 0.01704 | 0.54947 | 5.324e-01 | 46.9369 | 5.681e-01
 100.000 | 0.15806 | 0.23541 | 7.735e-02 | 6.8186 | 7.871e-02
1000.000 | 0.19119 | 0.19897 | 7.775e-03 | 0.6854 | 7.907e-03
10000.000 | 0.19467 | 0.19545 | 7.775e-04 | 0.0685 | 7.908e-04
Peak rate 5.310 V/s; crossing estimate 7.270 V/s
Peak: f_up 0.0130, f_down 0.6246, D 0.6116
Peak hysteresis 53.91 mV; U 5.183
Peak: memory left after one cycle 3.147e-05
Random jumps, 20000 traps: D 0.6131 +- 0.0035
Hysteresis is 1 mV at 0.0771 V/s and at 685.4 V/s
With trap feedback, same rate: hysteresis 52.76 mV
Q valleys added: peak rate 4.661 V/s, 45.37 mV
energy-resolved capture: peak rate 13.774 V/s, 53.95 mV
temperature 350 K: peak rate 69.199 V/s, 46.99 mV
At top of sweep: n 5.375e+12 cm^-2, field 2.494 MV/cm
Field / rough breakdown field of 10 MV/cm: 0.249
Barrier tilt at top of sweep multiplies rates by 1.284
Channel-to-gate tunnelling factor 10^-33.4
Trap-to-gate tunnelling rate at top of sweep 2.3e-18 1/s
Rate factor for 0.1 nm more depth 0.345
```
